# Taylor–Aris Dispersion of a Gas Pulse Between Inert Parallel Plates

## 1. What fixes the form of the answer

A dilute tracer is carried by laminar gas flow between two parallel plates a distance $h$ apart. The mean velocity is $U$ and the molecular diffusivity is $D$. The plates neither absorb the tracer nor react with it. We want the rate at which a pulse lengthens along the flow.

Follow one molecule in a frame moving at $U$. Its axial displacement has two parts. One is its own axial Brownian motion, with variance $2Dt$. The other is the accumulated difference between the local gas velocity and $U$ as the molecule wanders across the gap. The two parts are independent, and the walk across the gap does not depend on the flow speed. The second part is therefore proportional to $U$, and its variance to $U^2$.

At long times this variance grows linearly, because velocities sampled at well separated times are uncorrelated. Its growth rate has the dimensions of a diffusivity and can contain only $U^2$, $h$ and $D$. The one possible combination is $U^2h^2/D$. Hence

$$D_{\rm eff}=D+\alpha\frac{U^2h^2}{D}=D\left(1+\alpha\,{\rm Pe}^2\right),\qquad {\rm Pe}=\frac{Uh}{D},$$

with $\alpha$ a pure number. The task is to show that $\alpha=1/210$ and to find when the law may be used. Throughout, Pe contains the mean velocity and the full plate separation.

## 2. Flow and transport equation

Let $x$ run along the flow and $y=h\eta$ across it, with $0\le\eta\le1$. Angle brackets denote the gap average, $\langle q\rangle=\int_0^1 q\,d\eta$.

In steady, fully developed flow of constant viscosity, the pressure gradient balances the viscous force, so $d^2u/dy^2$ is constant. With no slip at both plates, $u=A\eta(1-\eta)$. Since $\langle\eta(1-\eta)\rangle=1/6$, a mean velocity $U$ requires $A=6U$:

$$u=Uf,\qquad f(\eta)=6\eta(1-\eta),\qquad \langle f\rangle=1.$$

In the moving coordinate $\xi=x-Ut$, the concentration $c$ obeys

$$c_t+U(f-1)c_\xi=D c_{\xi\xi}+\frac{D}{h^2}c_{\eta\eta},\qquad c_\eta=0\ \text{at }\eta=0,1. \tag{1}$$

The condition at the plates expresses zero flux into an inert wall. Constant density, constant $D$ and the absence of side walls are also assumed.

## 3. Axial moments

Define $m_n(\eta,t)=\int\xi^n c\,d\xi$. Multiply (1) by $\xi^n$ and integrate over $\xi$. The pulse vanishes far away, so integration by parts leaves no boundary terms. One integration turns $-\int\xi^n c_\xi\,d\xi$ into $+n m_{n-1}$; two turn $\int\xi^n c_{\xi\xi}\,d\xi$ into $n(n-1)m_{n-2}$. Thus

$$\partial_t m_n=\frac{D}{h^2}\partial_{\eta\eta}m_n+nU(f-1)m_{n-1}+n(n-1)Dm_{n-2}. \tag{2}$$

Take first a pulse released at $\xi=0$ uniformly across the gap, normalised so that $\langle m_0\rangle=1$. Then $m_0=1$ at all later times, since a uniform function satisfies (2) for $n=0$.

Averaging (2) across the gap removes the diffusion term, because the wall flux is zero. For $n=1$ this gives $d\langle m_1\rangle/dt=U\langle f-1\rangle=0$: the centre of the pulse moves at $U$. The variance is then $\sigma^2=\langle m_2\rangle$, and $n=2$ gives

$$\frac{d\sigma^2}{dt}=2D+2U\langle(f-1)m_1\rangle. \tag{3}$$

The extra spreading comes from a correlation: tracer in the fast central gas lies, on average, ahead of tracer near the plates.

## 4. The coefficient 1/210

At long times $m_1$ becomes steady. Write it as $m_1=(Uh^2/D)g(\eta)$. Equation (2) for $n=1$ reduces to

$$0=Ug''+U(f-1),\qquad g''=1-f=1-6\eta+6\eta^2,$$

with $g'=0$ at the plates and $\langle g\rangle=0$. Integrating from $\eta=0$,

$$g'=\eta-3\eta^2+2\eta^3=\eta(1-\eta)(1-2\eta).$$

This also vanishes at $\eta=1$, as it must. A second integration gives $\eta^2/2-\eta^3+\eta^4/2$ plus a constant. The average of the polynomial is $1/6-1/4+1/10=1/60$, so

$$g=\frac{w^2}{2}-\frac1{60},\qquad w=\eta(1-\eta). \tag{4}$$

The average needed in (3) follows by parts, the boundary terms vanishing because $g'=0$ there:

$$\langle(f-1)g\rangle=-\langle g''g\rangle=\langle g'^2\rangle.$$

Since $(1-2\eta)^2=1-4w$, we have $g'^2=w^2(1-4w)$. Repeated integration by parts gives $\langle w^n\rangle=(n!)^2/(2n+1)!$, whose first five values are

$$\tfrac16,\quad\tfrac1{30},\quad\tfrac1{140},\quad\tfrac1{630},\quad\tfrac1{2772}.$$

Therefore

$$\langle g'^2\rangle=\frac1{30}-\frac4{140}=\frac{7-6}{210}=\frac1{210}.$$

Putting this into (3),

$$\frac{d\sigma^2}{dt}\to2D+\frac{2U^2h^2}{210D}=2D_{\rm eff},\qquad \boxed{D_{\rm eff}=D\left(1+\frac{{\rm Pe}^2}{210}\right)} \tag{5}$$

If the half-gap $a=h/2$ is used instead, with ${\rm Pe}_a=Ua/D$, then ${\rm Pe}=2{\rm Pe}_a$ and the added term reads $2{\rm Pe}_a^2/105$. The physics is the same, but the coefficient must match the length in the Péclet number.

**Two limits.** For ${\rm Pe}\ll\sqrt{210}\approx14.5$ the spreading is molecular. For ${\rm Pe}\gg\sqrt{210}$ it is $U^2h^2/(210D)$, which decreases as $D$ increases: faster cross-gap diffusion lets each molecule average over the velocities sooner. At fixed $U$ and $h$, setting $dD_{\rm eff}/dD=1-U^2h^2/(210D^2)=0$ gives a minimum at ${\rm Pe}=\sqrt{210}$, where $D_{\rm eff}=2D$.

## 5. How the long-time law is approached

For the uniform pulse, $m_1=0$ at the start. Write $m_1=(Uh^2/D)(g-r)$. The transient $r$ then obeys $r_t=(D/h^2)r_{\eta\eta}$, has zero slope at the plates, and starts as $r=g$. Two integrations by parts give

$$\langle(f-1)r\rangle=-\langle g''r\rangle=-\langle g\,r_{\eta\eta}\rangle=-\frac{h^2}{D}\frac{d}{dt}\langle gr\rangle.$$

Insert this in (3) and integrate in time:

$$\sigma^2=2D_{\rm eff}t-2{\rm Pe}^2h^2\left[\langle g^2\rangle-\langle gr\rangle\right].$$

From (4) and the values of $\langle w^n\rangle$,

$$\langle g^2\rangle=\frac{1}{4}\cdot\frac1{630}-\frac1{60}\cdot\frac1{30}+\frac1{3600}=\frac1{2520}-\frac1{3600}=\frac1{8400}.$$

Once $r$ has decayed,

$$\sigma^2=2D_{\rm eff}t-\frac{{\rm Pe}^2h^2}{4200}. \tag{6}$$

Relative to the long-time shear variance $2Dt\,{\rm Pe}^2/210$, the deficit is $h^2/(40Dt)$. It falls only as $1/t$, although $r$ itself decays exponentially.

The decay rates follow from the modes $\cos(n\pi\eta)$, which relax at $n^2\pi^2D/h^2$. A general initial loading relaxes in $h^2/(\pi^2D)$. A loading symmetric about the mid-plane contains only even $n$ and relaxes in $h^2/(4\pi^2D)$.

At the opposite extreme, for $t\ll h^2/(4\pi^2D)$, molecules have hardly changed height. Then $m_1\approx U(f-1)t$, and since $\langle(f-1)^2\rangle=36/30-1=1/5$, equation (3) integrates to $\sigma^2\approx2Dt+U^2t^2/5$. The shear part grows as $t^2$, and no constant diffusivity describes it.

**Release at one height.** If the tracer starts at height $\eta_0$, $m_0$ is not uniform at first. Averaging (2) for $n=1$ and using the same two integrations by parts,

$$\frac{d\langle m_1\rangle}{dt}=-U\langle g''m_0\rangle=-\frac{Uh^2}{D}\frac{d}{dt}\langle gm_0\rangle.$$

Initially $\langle gm_0\rangle=g(\eta_0)$; finally $m_0=1$ and it is zero. The pulse centre thus acquires a lasting shift $h\,{\rm Pe}\,g(\eta_0)$, equal to $-h\,{\rm Pe}/60$ for release at a plate. Afterwards $m_1$ differs from $(Uh^2/D)g$ by a constant, which contributes nothing to $\langle(f-1)m_1\rangle$. The final spreading rate is still (5).

## 6. Why the pulse becomes Gaussian

A variance alone does not justify a diffusion equation. Consider $F(\eta,t)=\int e^{s\xi}c\,d\xi$ for a pulse of finite initial extent. Integrating (1) by parts gives

$$F_t=\frac{D}{h^2}F_{\eta\eta}+sU(f-1)F+s^2DF.$$

At long times the slowest-decaying mode dominates, $F\propto\phi(\eta)e^{\Lambda t}$. With $\epsilon=sUh^2/D$ and $\lambda=(\Lambda-s^2D)h^2/D$,

$$\phi''+\epsilon(f-1)\phi=\lambda\phi,\qquad\langle\phi\rangle=1. \tag{7}$$

Averaging gives $\lambda=\epsilon\langle(f-1)\phi\rangle$. Expand $\phi=1+\epsilon\phi_1+\epsilon^2\phi_2+\dots$ for small $\epsilon$. First order gives $\phi_1''=1-f$, so $\phi_1=g$, and the $\epsilon^2$ term of $\lambda$ is $1/210$. Second order gives $\phi_2''=1/210-(f-1)g$. The coefficient of $\epsilon^3$ is then

$$\langle(f-1)\phi_2\rangle=-\langle g\phi_2''\rangle=\langle(f-1)g^2\rangle,$$

where $\langle g\rangle=0$ removed the constant. With $f-1=6w-1$,

$$\begin{aligned}
\langle(f-1)g^2\rangle&=6\left(\frac{1}{4\cdot2772}-\frac1{60\cdot140}+\frac1{3600\cdot6}\right)-\frac1{8400}\\
&=\frac{150-198+77-33}{277200}=-\frac1{69300}.
\end{aligned}$$

Restoring units,

$$\Lambda=D_{\rm eff}s^2-\frac{U^3h^4}{69300D^2}s^3+O(s^4). \tag{8}$$

The logarithm of $\langle F\rangle$ generates the cumulants: the coefficient of $s^n/n!$ is the $n$th one. Set $s=\theta/\sqrt{2D_{\rm eff}t}$ with $\theta$ fixed. The quadratic term in $\Lambda t$ becomes $\theta^2/2$, while a term in $s^n$ scales as $t^{1-n/2}$ and vanishes for $n\ge3$. The initial condition adds a time-independent function of $s$, which also vanishes as $s\to0$. What remains is the transform of a Gaussian. In this limit the gap average $C=\langle c\rangle$ obeys

$$C_t+UC_x=D_{\rm eff}C_{xx}.$$

From (8), the third cumulant is $-U^3h^4t/(11550D^2)$ to leading order at long times. The skewness is negative, meaning a heavier upstream tail, and it dies away as $t^{-1/2}$.

**A concentration step.** Suppose the channel contains tracer at unit concentration for $x<0$ and none for $x>0$ at $t=0$. Adding the Gaussians that start from every $x'<0$ gives

$$C(x,t)=\int_{-\infty}^0\frac{e^{-(x-x'-Ut)^2/(4D_{\rm eff}t)}}{\sqrt{4\pi D_{\rm eff}t}}dx'=\frac12{\rm erfc}\frac{x-Ut}{\sqrt{4D_{\rm eff}t}}. \tag{9}$$

The distance between the 10 % and 90 % levels at a given time is $2.563\sigma$.

## 7. Example: the inlet channel of a CdTe reactor

In vapour-phase epitaxy of CdTe, dimethylcadmium can be carried in hydrogen through a cold channel before it reaches the hot susceptor. Take rough values for such a channel: $h=1.0$ cm, $U=20$ cm/s, length $L=40$ cm, 300 K, 760 Torr and $D=0.40$ cm²/s. Then

$${\rm Pe}=\frac{20\times1.0}{0.40}=50,\qquad\frac{{\rm Pe}^2}{210}=11.9,$$

$$D_{\rm eff}=0.40\times12.9=5.16\ \text{cm}^2/\text{s}=5.16\times10^{-4}\ \text{m}^2/\text{s}.$$

The mean residence time is $L/U=2.0$ s, compared with relaxation times of 0.063 s for symmetric loading and 0.25 s in general. The long-time law predicts $\sigma=\sqrt{2\times5.16\times2.0}=4.54$ cm. Molecular diffusion alone would give 1.26 cm.

The two-dimensional equation (1) was also solved numerically for a uniform pulse. The growth of its variance between $Dt/h^2=0.4$ and $0.8$ gave $D_{\rm eff}/D=1.4762$ at ${\rm Pe}=10$ and $12.9048$ at ${\rm Pe}=50$, equal to formula (5) to the digits shown. At the exit the numerical width is 4.48 cm. The difference from 4.54 cm is the offset in (6): $20.65-2500/4200=20.05$ cm², whose root is 4.48 cm.

The exit pulse is close to Gaussian but not identical to it. Its largest departure from the long-time Gaussian is 2.8 % of the peak, down from 4.6 % at half the residence time. Its skewness is $-0.091$; the leading-order estimate from (8) is $-8.66/4.544^3=-0.092$.

For switching the precursor, set $x=L$ in (9) and find the times at which $C$ reaches 0.1 and 0.9. Their separation is 0.58 s, against 0.16 s with $D$ alone. This is the channel's contribution for an ideal initial step; valves and the inlet manifold would add their own.

## 8. Side walls

A real channel has a finite width $W$. Let $W=10$ cm, and let $U$ remain the gap-mean velocity at mid-width. Gas near the side walls is slow, and tracer there exchanges with the middle by diffusion over distances of order $W$.

The argument of Section 4 carries over to the whole cross-section. If a diffusion mode relaxes at rate $\lambda_k$ and the velocity has mean-square content $a_k^2$ in that mode, its steady first moment is proportional to $a_k/\lambda_k$, and it adds $a_k^2/\lambda_k$ to $D_{\rm eff}$. Modes that vary across the width have small $\lambda_k$ and can contribute much. For this duct the eventual value is 29.1 cm²/s, more than five times the plate result.

That value is not reached here. The slowest lateral mode that is symmetric about mid-width relaxes in $W^2/(4\pi^2D)=6.3$ s, longer than the 2.0 s of residence. After 2.0 s the width-averaged pulse has $\sigma=6.4$ cm, between what the two constant diffusivities would give. Neither may be used for the average over the whole duct.

The plate law can still describe the middle. A molecule seen at mid-width after time $t$ would have to travel $d=W/2-h=4$ cm sideways to have visited the last 1 cm beside a given wall. By reflection of Brownian paths, the probability of reaching that distance is twice the probability of ending beyond it, namely ${\rm erfc}(d/\sqrt{4Dt})$. For tracer loaded evenly across the width, the path traced backwards has the same statistics. Adding both sides bounds the chance by 0.31 %. At the inner edge of these layers the gap-mean velocity is only about 4 % below its mid-width value. The bound concerns visits to the layers; it is not an error bar on $\sigma$.

## 9. Reading the result for a real reactor

The chosen dimensions and flow are plausible for a horizontal research reactor, but they vary between designs. The gap matters strongly. Doubling it at fixed $U$, $D$ and $L$ would quadruple the shear term to 47.6, but $Dt/h^2$ would fall to 0.20 and the deficit in shear variance would rise from 3.1 % to 12.5 %.

Several neglected effects are small in the cold channel. The Reynolds number $Uh/\nu$ is 18, with $\nu$ the kinematic viscosity of the gas, and entrance disturbances die out over about half a centimetre: the slowest small steady disturbance of the parabolic profile decays over 0.48 cm at this Reynolds number. The scaling $Uh^2/(4\pi^2\nu)=0.46$ cm borrows its coefficient from diffusion across the gap and is only an order-of-magnitude guide at other Reynolds numbers. The pressure drop is $6.5\times10^{-4}$ Torr and the Knudsen number is $1.2\times10^{-5}$, so compressibility and wall slip are negligible. With a precursor mole fraction of $10^{-4}$, the density difference across a front one gap long would drive a flow of about 0.05 cm/s, small beside 20 cm/s.

The assumption that a working reactor breaks most plainly is inertness, since the precursor is consumed at the hot susceptor. The law then applies upstream of the deposition zone, not within it. Heating alone can be sized by imagining a uniform gas at 620 K with inert walls, at the same pressure and molar flow. With $U\propto T$ and the rough rule $D\propto T^{1.75}$, Pe falls to 29 and $D_{\rm eff}$ rises to 7.1 cm²/s, 38 % above the cold value. This estimate includes neither temperature gradients nor thermal convection.

Even cold walls may hold tracer reversibly. The gas contains about $1.2\times10^{15}$ precursor molecules per cm² of each plate. If a rapidly exchanging adsorbed load, proportional to the gas concentration, amounts to a fraction $k$ of this number, a molecule spends only $1/(1+k)$ of its time in the gas, and the mean residence time grows by the factor $1+k$. An adsorbed load of $1.2\times10^{13}$ molecules/cm² on each plate thus delays the pulse by 1 %. It raises the shear term in (5) by more, about 6 %, because molecules held at the plates fall behind the moving gas. A load near $10^{15}$ molecules/cm² would nearly double the residence time and make the shear term about four times as large, so (5) holds only when adsorption is very weak. The input values of the channel example and its main results are collected in the numerical output.

## Computed values

```
Shear coefficient <(f-1)g>: 1/210
Variance offset coefficient 2<g^2>: 1/4200
Third-order coefficient <(f-1)g^2>: -1/69300
Wall-release shift / (h Pe): -1/60
Pe = 10: D_eff/D direct 1.4762, formula 1.4762
Pe = 50: D_eff/D direct 12.9048, formula 12.9048
Gap h: 1.0 cm; duct width: 10.0 cm
Mean velocity U: 20.0 cm/s; length: 40.0 cm
Molecular diffusivity D: 0.40 cm^2/s
Temperature: 300 K; pressure: 760 Torr
Peclet number: 50.0
Shear term Pe^2/210: 11.905
D_eff: 5.162 cm^2/s = 5.162e-04 m^2/s
Mean residence time: 2.00 s; D t/h^2: 0.80
Symmetric relaxation time: 0.0633 s
General relaxation time: 0.2533 s
Deficit of shear variance h^2/(40 D t): 3.12 %
Pulse sigma, long-time law: 4.544 cm
Pulse sigma, direct solution: 4.478 cm
Pulse sigma, molecular diffusion only: 1.265 cm
Skewness, direct solution: -0.0912
Largest misfit to Gaussian, half transit: 4.59 % of peak
Largest misfit to Gaussian, full transit: 2.82 % of peak
10-90 % front length, long-time law: 11.65 cm
10-90 % front length, direct solution: 11.57 cm
10-90 % switching time at exit, D_eff: 0.584 s
10-90 % switching time at exit, D only: 0.162 s
Duct-wide sigma with side walls: 6.438 cm
Duct-wide long-time D_eff: 29.11 cm^2/s
Speed deficit one gap from side wall: 4.25 %
Bound on side-layer visits, mid-width: 0.31 %
Hydrogen viscosity: 9.0e-06 Pa s; kinematic: 1.10 cm^2/s
Reynolds number U h/nu: 18.2
Flow-development decay length: 0.46 cm
Pressure drop along channel: 6.5e-04 Torr
Knudsen number: 1.2e-05
Precursor mole fraction: 1.0e-04
Relative density excess: 0.70 %
Density-driven speed, front one gap long: 0.050 cm/s
Uniform gas at 620 K, D ~ T^1.75: D = 1.42 cm^2/s
Same hot gas: Pe = 29.0, D_eff = 7.13 cm^2/s
Precursor in gas per wall area: 1.22e+15 molecules/cm^2
```
